**Voltage plateau and continued growth in porous anodising**

At constant current density \(j\), the plateau voltage \(U\) fixes the barrier thickness \(b=U/E\), with \(E=\ln(j/A)/B\), while the pore length \(h\) grows at \(\eta\Omega j/(1-P)\). Here \(A\) and \(B\) are the high-field constants, \(\eta\) is the share of oxidised aluminium kept as oxide, \(\Omega\) is the oxide volume per unit charge and \(P\) is the porosity. The program asserts that this growth rate agrees with one obtained from the numerical volume of a hexagonal cell with a curved bottom. It also asserts the six-electron reaction balance, the net mass change from an atom budget, and the ohmic drop from a root solve with acid and oxide walls in parallel. For a compact film held at fixed voltage, it asserts that the current after 1 s agrees within 5 % with the derived decay law. For 5 mA/cm² and 40 V, the output shows a barrier of 44.3 nm and a pore length of 3.36 µm after 30 minutes, with an ohmic drop of only 0.28 mV along the acid-filled pores, concentration gradients in the acid being neglected. The material parameters are rough typical values for aluminium in oxalic acid, and the plateau voltage is an input, not a prediction.

## Numerical verification

```python
"""Porous anodising of aluminium at constant current: what a voltage plateau means.

Result under test: at constant current density j the plateau voltage U fixes the
barrier thickness b = U/E, with E = ln(j/A)/B, while the pore length h grows at
dh/dt = eta*Omega*j/(1-P).
A, B: high-field constants; eta: share of oxidised Al kept as oxide;
Omega: oxide volume per charge; P: porosity; kappa: acid conductivity.
Lengths are in nm unless a name ends in _cm; fields are in V/cm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

NM = 1e-7  # cm per nm
F = const.e * const.N_A
k_eV = const.k / const.e


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


# Inputs: rough typical values for aluminium in oxalic acid
j = 5e-3                 # A/cm2
U = 40.0                 # V
t_end = 1800.0           # s
A = 1e-18                # A/cm2
B = 4e-6                 # cm/V
eta = 0.60
rho_ox, rho_al = 3.1, 2.70   # g/cm3
m_al, m_o = 26.982, 15.999   # g/mol
spacing, pore_d = 100.0, 33.0
kappa = 0.06             # S/cm
T = 293.0                # K
m_ox = 2 * m_al + 3 * m_o

show("Current density", j * 1e3, "mA/cm2")
show("Plateau voltage", U, "V")
show("Total time", t_end, "s")
show("High-field prefactor A", A, "A/cm2")
show("High-field coefficient B", B * 1e6, "cm/MV")
show("Retained share eta", eta, "(no unit)")
show("Oxide density", rho_ox, "g/cm3")
show("Metal density", rho_al, "g/cm3")
show("Pore spacing", spacing, "nm")
show("Pore diameter", pore_d, "nm")
show("Acid conductivity", kappa, "S/cm")

# Field and barrier thickness; the full hopping law includes backward jumps
E = np.log(j / A) / B
E_full = brentq(lambda f: 2 * A * np.sinh(B * f) - j, 0, 1.2e7)
assert abs(E_full / E - 1) < 1e-9
b = U / E / NM
show("Barrier field", E / 1e6, "MV/cm")
show("Exponent B*E", B * E, "(no unit)")
show("Barrier thickness", b, "nm")
show("Barrier thickness per volt", b / U, "nm/V")
E_double = brentq(lambda f: 2 * A * np.sinh(B * f) - 2 * j, 0, 1.2e7)
assert abs((E_double - E_full) * B - np.log(2)) < 1e-8
show("Voltage rise if current doubles at same b", (E_double - E) * b * NM, "V")

# Electron number from conservation of Al, O, H and charge
# Species order: Al, H2O, Al2O3, H+, electron
balance = sp.Matrix([[1, 0, 2, 0, 0], [0, 1, 3, 0, 0],
                     [0, 2, 0, 1, 0], [0, 0, 0, 1, -1]])
null = balance.nullspace()
assert len(null) == 1
reaction = null[0] / null[0][2]
assert reaction[4] == 6 and reaction[0] == -2
Omega = m_ox / (6 * F * rho_ox)
solid_rate = eta * Omega * j / NM
P = np.pi / (2 * np.sqrt(3)) * (pore_d / spacing) ** 2
pore_rate = solid_rate / (1 - P)
metal_rate = j * m_al / (3 * F * rho_al) / NM
t_rise = b / solid_rate


def pore_length(t):
    return (solid_rate * t - b) / (1 - P)


h = pore_length(t_end)
show("Oxide volume per charge", Omega, "cm3/C")
show("Porosity", P, "(no unit)")
show("Retained solid oxide rate", solid_rate, "nm/s")
show("Initial rise time", t_rise, "s")
show("Initial voltage slope", U / t_rise, "V/s")
show("Pore lengthening rate", pore_rate, "nm/s")
show("Metal recession rate", metal_rate, "nm/s")
show("Pore lengthening / metal recession", pore_rate / metal_rate, "(no unit)")

# Growth rate from the same oxide supply and the numerical volume of a
# hexagonal cell with a curved bottom
n = 700
u = (np.arange(n) + 0.5) / n
s1, s2 = np.meshgrid(u, u)
x = spacing * (s1 + 0.5 * s2)
y = spacing * np.sqrt(3) / 2 * s2
corners = [(0, 0), (spacing, 0), (spacing / 2, spacing * np.sqrt(3) / 2),
           (1.5 * spacing, spacing * np.sqrt(3) / 2)]
dist2 = np.min([(x - cx) ** 2 + (y - cy) ** 2 for cx, cy in corners], axis=0)
r_in = pore_d / 2
r_out = r_in + b
assert dist2.max() < r_out ** 2


def mean_oxide_height(length):
    metal_depth = length + np.sqrt(r_out ** 2 - dist2)
    pore_depth = length + np.sqrt(np.maximum(r_in ** 2 - dist2, 0))
    free_surface = np.where(dist2 < r_in ** 2, pore_depth, 0.0)
    return np.mean(metal_depth - free_surface)


def length_from_cell(t):
    target = solid_rate * t
    return brentq(lambda z: mean_oxide_height(z) - target, 0, 2e4)


h_mid, h_late = length_from_cell(600), length_from_cell(t_end)
assert abs((h_late - h_mid) / (t_end - 600) / pore_rate - 1) < 1e-3
assert abs(h_late - h) < 6
show("Mean oxide height of curved bottom", mean_oxide_height(0), "nm")

# Voltage across the porous layer: acid in pores parallel to oxide walls,
# without concentration gradients in the acid


def porous_field(conductivity):
    def excess(f):
        wall = (1 - P) * 2 * A * np.sinh(B * f)
        return conductivity * P * f + wall - j
    return brentq(excess, 0, 1.2e7, xtol=1e-12)


field_wet, field_dry = porous_field(kappa), porous_field(0.0)
drop_wet, drop_dry = field_wet * h * NM, field_dry * h * NM
assert abs(drop_wet / (j * h * NM / (kappa * P)) - 1) < 1e-8
assert drop_wet < 1e-3 and drop_dry > 50 * U
for t in (60, 600, 1800):
    ht = pore_length(t)
    total = U + field_wet * ht * NM
    print(f"At {t} s: pore length {ht:.1f} nm, voltage {total:.5f} V")
show("Ohmic drop in filled pores at end", drop_wet * 1e3, "mV")
show("Voltage over porous layer if pores were dry, ignoring breakdown", drop_dry, "V")
show("Voltage of compact film with same oxide, ignoring breakdown", E * solid_rate * t_end * NM, "V")

# Compact film held at the voltage limit: current must fall
tau = b / (solid_rate * B * E)


def held_current(thickness):
    return A * np.exp(B * U / (thickness * NM))


held = solve_ivp(lambda t, z: eta * Omega * held_current(z) / NM, (0, 60), [b],
                 method="LSODA", rtol=1e-9, atol=1e-10, t_eval=[1, 60])
assert held.success
j_1, j_60 = held_current(held.y[0])
assert abs(j_1 / (j / (1 + 1 / tau)) - 1) < 0.05
show("Held compact film: decay time tau", tau, "s")
show("Held compact film: current after 1 s", j_1 * 1e3, "mA/cm2")
show("Held compact film: current after 60 s", j_60 * 1e3, "mA/cm2")
show("Held compact film: thickness after 60 s", held.y[0, 1], "nm")

# Masses that distinguish the three explanations of a plateau; the oxygen case
# is idealised: ionic current stops at once, whereas a fading one adds a few ug/cm2
q = j * t_end
film_mass = eta * q * m_ox / (6 * F) * 1e6
metal_loss = q * m_al / (3 * F) * 1e6
al_atoms = q / const.e / 3
oxygen_gain = 1.5 * eta * al_atoms * m_o / const.N_A * 1e6
al_ejected = (1 - eta) * al_atoms * m_al / const.N_A * 1e6
assert abs(film_mass - metal_loss - (oxygen_gain - al_ejected)) < 1e-6
barrier_mass = b * NM * rho_ox * 1e6
loss_stopped = j * t_rise * m_al / (3 * F) * 1e6
show("Charge passed", q, "C/cm2")
print(f"Porous growth: film {film_mass:.1f}, metal loss {metal_loss:.1f} ug/cm2")
print(f"Oxygen only: film {barrier_mass:.1f}, metal loss {loss_stopped:.1f} ug/cm2")
print(f"Polishing: film {barrier_mass:.1f}, metal loss {metal_loss:.1f} ug/cm2")
show("Net mass gain, porous growth", film_mass - metal_loss, "ug/cm2")
show("Film mass from 3 wt% acid anions", 0.03 * film_mass, "ug/cm2")

# Curved barrier: radial current in a cone with the same cell current;
# the result depends on the cone, here one through a disc of the cell's area
cell = spacing ** 2 * np.sqrt(3) / 2
cap_cos = np.sqrt(1 - cell / np.pi / r_out ** 2)
omega = 2 * np.pi * (1 - cap_cos)
U_curved = quad(lambda r: np.log(j * cell / (omega * r * r * A)) / B * NM,
                r_in, r_out)[0]
closed = (b * np.log(j * cell / (omega * A))
          - 2 * (r_out * np.log(r_out) - r_in * np.log(r_in) - b)) * NM / B
assert abs(U_curved / closed - 1) < 1e-9
show("Voltage change from barrier curvature", U_curved - U, "V")

# Heating: thermally activated hopping, activation energy 1.5 eV,
# heat transfer to stirred bath 0.1 W/(cm2 K), both rough
W, transfer = 1.5, 0.1
J0 = A * np.exp(W / (k_eV * T))


def voltage_at(temp):
    prefactor = J0 * np.exp(-W / (k_eV * temp))
    return np.log(j / prefactor) / (B * T / temp) * b * NM


warming = j * U / transfer
slope = (voltage_at(T + 1) - voltage_at(T - 1)) / 2
assert abs(slope / (-U * np.log(J0 / j) / (T * B * E)) - 1) < 1e-6
show("Warming of the film", warming, "K")
show("Voltage change from warming at same b", voltage_at(T + warming) - U, "V")
show("Barrier error from 2 V interface drops", 2 / E / NM, "nm")
show("Pore length lost to 5 % side current", 0.05 * solid_rate * t_end / (1 - P), "nm")

# Chemical thinning of pore walls at a rough 0.05 nm/min
etch = 0.05
widening = etch * t_end / 60
lost = quad(lambda age: np.pi * ((r_in + widening * age) ** 2 - r_in ** 2),
            0, 1)[0] / (cell * (1 - P))
t_wall = (spacing / 2 - r_in) / etch
show("Wall oxide lost by chemical thinning", 100 * lost, "%")
show("Time until walls at the mouth are pierced", t_wall / 60, "h")
show("Pore length formed by then", pore_length(t_wall * 60) / 1000, "um")

print("ALL CHECKS PASSED")
```

Printed output:

```
Current density: 5 mA/cm2
Plateau voltage: 40 V
Total time: 1800 s
High-field prefactor A: 1e-18 A/cm2
High-field coefficient B: 4 cm/MV
Retained share eta: 0.6 (no unit)
Oxide density: 3.1 g/cm3
Metal density: 2.7 g/cm3
Pore spacing: 100 nm
Pore diameter: 33 nm
Acid conductivity: 0.06 S/cm
Barrier field: 9.037 MV/cm
Exponent B*E: 36.15 (no unit)
Barrier thickness: 44.26 nm
Barrier thickness per volt: 1.107 nm/V
Voltage rise if current doubles at same b: 0.767 V
Oxide volume per charge: 5.681e-05 cm3/C
Porosity: 0.09876 (no unit)
Retained solid oxide rate: 1.704 nm/s
Initial rise time: 25.97 s
Initial voltage slope: 1.54 V/s
Pore lengthening rate: 1.891 nm/s
Metal recession rate: 1.726 nm/s
Pore lengthening / metal recession: 1.096 (no unit)
Mean oxide height of curved bottom: 46.07 nm
At 60 s: pore length 64.4 nm, voltage 40.00001 V
At 600 s: pore length 1085.6 nm, voltage 40.00009 V
At 1800 s: pore length 3355.1 nm, voltage 40.00028 V
Ohmic drop in filled pores at end: 0.2831 mV
Voltage over porous layer if pores were dry, ignoring breakdown: 3041 V
Voltage of compact film with same oxide, ignoring breakdown: 2773 V
Held compact film: decay time tau: 0.7184 s
Held compact film: current after 1 s: 2.124 mA/cm2
Held compact film: current after 60 s: 0.07163 mA/cm2
Held compact film: thickness after 60 s: 50.15 nm
Charge passed: 9 C/cm2
Porous growth: film 951.1, metal loss 838.9 ug/cm2
Oxygen only: film 13.7, metal loss 12.1 ug/cm2
Polishing: film 13.7, metal loss 838.9 ug/cm2
Net mass gain, porous growth: 112.1 ug/cm2
Film mass from 3 wt% acid anions: 28.53 ug/cm2
Voltage change from barrier curvature: 0.8218 V
Warming of the film: 2 K
Voltage change from warming at same b: -0.1757 V
Barrier error from 2 V interface drops: 2.213 nm
Pore length lost to 5 % side current: 170.2 nm
Wall oxide lost by chemical thinning: 1.026 %
Time until walls at the mouth are pierced: 11.17 h
Pore length formed by then: 75.98 um
ALL CHECKS PASSED
```
